# Nonnegative Laplace Inversion of Capacitance Transients and Its Rate Resolution Limit: a numerical check

```python
"""Resolution limits and regularised nonnegative inversion of capacitance transients.

Result under test: for two equal lines separated by delta in ln(rate), total
amplitude A, white noise sigma, the distance (in sigma) to the nearest signal is
  single rate:        (A/sigma) delta^2/8   * |g2 without 1,g,g1|
  one-peak spectrum:  (A/sigma) delta^4/480 * |g4 without 1,g,g1,g2,g3|
at small delta, where g = exp(-e0 t exp(u)), gn its nth derivative in u at u=0.
A distance d = z_alpha + z_beta is needed by any algorithm.
Capacitance: C(t) = C_inf - sum A_i exp(-e_i t), with C_inf unknown.
"""
import numpy as np
from numpy.polynomial.chebyshev import chebvander
from numpy.polynomial.legendre import leggauss
from scipy import constants, optimize, stats

rng = np.random.default_rng(12345)
E0, N, DT = 100.0, 2000, 1e-4             # 1/s, samples, s
AMP, SIGMA, C_INF = 0.1, 1e-4, 50.0       # pF
ALPHA = BETA = 0.05
TEMPERATURE = 200.0                       # K
SNR = AMP / SIGMA
D_NEED = stats.norm.isf(ALPHA) + stats.norm.isf(BETA)
times = (np.arange(N) + 0.5) * DT
x = E0 * times
U_MAX, K = 4.0, 100


def wave(u):
    """Sampled unit exponentials, one column for each u = ln(rate/E0)."""
    return np.exp(-np.outer(x, np.exp(np.atleast_1d(u))))


# Orthonormal low-dimensional coordinates of all baseline-free signals.
nodes = U_MAX * np.cos(np.pi * (np.arange(K) + 0.5) / K)
samples = wave(nodes)
samples -= samples.mean(axis=0)
left, sing, _ = np.linalg.svd(samples, full_matrices=False)
basis = left[:, sing > 1e-13 * sing[0]]
rank = basis.shape[1]
cheb = np.linalg.solve(chebvander(nodes / U_MAX, K - 1), (basis.T @ samples).T)
gauss_x, gauss_w = leggauss(24)


def coords(u):
    return (chebvander(np.atleast_1d(u) / U_MAX, K - 1) @ cheb).T


def bands(mode, ends):
    """Signals of unit uniform spectra reaching from mode to each end."""
    points = mode + np.outer(ends - mode, (gauss_x + 1) / 2)
    return coords(points.ravel()).reshape(rank, len(ends), -1) @ (gauss_w / 2)


def pair(delta):
    return coords(np.array([-delta / 2, delta / 2])).mean(axis=1)


def nonneg_fit(matrix, target, max_steps=200):
    """Active-set minimisation of |target - matrix w|^2 with w >= 0."""
    n = matrix.shape[1]
    w = np.zeros(n)
    free = np.zeros(n, bool)
    blocked = np.zeros(n, bool)
    tol = (3e-13 * np.linalg.norm(matrix, axis=0).max()
           * np.linalg.norm(target))
    for _ in range(max_steps):
        grad = matrix.T @ (target - matrix @ w)
        grad[free | blocked] = -np.inf
        new = int(np.argmax(grad))
        if grad[new] <= tol:
            break
        free[new] = True
        while free.any():
            trial = np.zeros(n)
            trial[free] = np.linalg.lstsq(matrix[:, free], target, rcond=None)[0]
            bad = np.flatnonzero(free & (trial <= 0))
            if len(bad) == 0:
                w = trial
                break
            steps = w[bad] / np.maximum(w[bad] - trial[bad], 1e-300)
            w = w + steps.min() * (trial - w)
            free[bad[np.argmin(steps)]] = False
            w[~free] = 0.0
            w = np.maximum(w, 0.0)
        if free[new]:
            blocked[:] = False
        else:
            blocked[new] = True
    return w


def single_distance(delta):
    target = pair(delta)

    def misfit(u):
        c = coords(u)[:, 0]
        return np.linalg.norm(target - c * (c @ target) / (c @ c))
    return optimize.minimize_scalar(misfit, bounds=(-delta, delta),
                                    method="bounded",
                                    options={"xatol": 1e-9}).fun


def nearest_one_peak(target, scale, step=0.05, n_modes=25):
    """Distance to, and signal of, the nearest one-peak spectrum."""
    count = int(round(6 / step)) + 1
    ends = np.unique(np.clip(scale * np.linspace(-3, 3, count), -U_MAX, U_MAX))
    best = (np.inf, None)
    for mode in scale * np.linspace(-1.2, 1.2, n_modes):
        matrix = bands(mode, ends)
        signal = matrix @ nonneg_fit(matrix, target)
        distance = np.linalg.norm(target - signal)
        if distance < best[0]:
            best = (distance, signal)
    return best


# Interpolated coordinates against directly sampled signals.
for u in (-1.37, 0.21, 1.93):
    direct = wave(u)[:, 0]
    direct = direct - direct.mean()
    assert np.linalg.norm(direct - basis @ coords(u)[:, 0]) < 1e-9

# Norms left after removal of the adjustable parts: sampled and closed form.
decay = np.exp(-x)
derivs = [decay, -x * decay, (x**2 - x) * decay,
          (-x**3 + 3 * x**2 - x) * decay,
          (x**4 - 6 * x**3 + 7 * x**2 - x) * decay]


def left_over(vector, removed):
    q, _ = np.linalg.qr(np.column_stack(removed))
    return vector - q @ (q.T @ vector)


ones = np.ones(N)
norm2 = np.linalg.norm(left_over(derivs[2], [ones] + derivs[:2]))
norm4 = np.linalg.norm(left_over(derivs[4], [ones] + derivs[:4]))
X = E0 * N * DT
closed2 = np.sqrt((X - 6) / (8 * E0 * DT * (X - 4)))
closed4 = np.sqrt(9 * (X - 10) / (8 * E0 * DT * (X - 8)))
assert abs(norm2 / closed2 - 1) < 0.005
assert abs(norm4 / closed4 - 1) < 0.005

# Small-separation laws against direct minimisation.
ratio_single = single_distance(0.1) / (0.1**2 / 8 * closed2)
assert abs(ratio_single - 1) < 0.02
ratio_peak = {s: nearest_one_peak(pair(s), s)[0] / (s**4 / 480 * closed4)
              for s in (0.25, 0.5)}
assert abs(ratio_peak[0.25] - 1) < 0.15   # next correction is of order delta
ends = 0.25 * np.linspace(-3, 3, 121)
weights = nonneg_fit(bands(0.0, ends), pair(0.25))
band_width = 2 * np.sqrt(weights @ ends**2 / weights.sum()) / 0.25
assert abs(band_width / np.sqrt(3) - 1) < 0.05


# Limits at finite separation.
def single_limit(snr):
    return optimize.brentq(lambda s: snr * single_distance(s) - D_NEED,
                           0.005, 1.5, xtol=1e-6)


def peak_limit(snr):
    s = (480 * D_NEED / (snr * closed4)) ** 0.25
    for _ in range(5):
        s *= (D_NEED / (snr * nearest_one_peak(pair(s), s)[0])) ** 0.25
    return s


snr_list = [100.0, SNR, 10000.0]
limits = [(single_limit(s), peak_limit(s)) for s in snr_list]
delta1, delta2 = limits[1]
simple1 = np.sqrt(8 * D_NEED / (SNR * closed2))
simple2 = (480 * D_NEED / (SNR * closed4)) ** 0.25
d_coarse = SNR * nearest_one_peak(pair(delta2), delta2)[0]
d_fine = SNR * nearest_one_peak(pair(delta2), delta2, 0.025, 49)[0]
assert abs(d_coarse / D_NEED - 1) < 0.01
assert abs(d_fine / d_coarse - 1) < 0.03
slope1 = np.log(limits[2][0] / limits[1][0]) / np.log(snr_list[2] / SNR)
slope2 = np.log(limits[2][1] / limits[1][1]) / np.log(snr_list[2] / SNR)
assert abs(slope1 + 0.5) < 0.02 and abs(slope2 + 0.25) < 0.05


# Error rates of a single-rate test, with all three parameters refitted.
def reject_fraction(clean, trials=1000):
    hits = 0
    for _ in range(trials):
        y = clean + rng.normal(0, 1 / SNR, N)
        a, u, b = 1.0, 0.0, 0.0
        for _ in range(3):
            z = x * np.exp(u)
            g = np.exp(-z)
            jac = np.column_stack([g, -a * z * g, ones])
            change = np.linalg.solve(jac.T @ jac, jac.T @ (y - a * g - b))
            a, u, b = np.array([a, u, b]) + change
        z = x * np.exp(u)
        g = np.exp(-z)
        direction = left_over((z**2 - z) * g, [g, z * g, ones])
        score = SNR * direction @ (y - a * g - b) / np.linalg.norm(direction)
        hits += score > stats.norm.isf(ALPHA)
    return hits / trials


false_alarm = reject_fraction(wave(0.0)[:, 0])
power = reject_fraction(wave([-delta1 / 2, delta1 / 2]).mean(axis=1))
assert abs(false_alarm - ALPHA) < 0.025
assert abs(power - (1 - BETA)) < 0.025

# Regularised inversion; amplitudes and data are in units of sigma.
cells = np.linspace(-1.5, 1.5, 101)
kernel = coords(cells)


def invert(data, lam):
    matrix = np.vstack([kernel, np.sqrt(lam) * np.eye(len(cells))])
    return nonneg_fit(matrix, np.r_[data, np.zeros(len(cells))])


def misfit(data, spectrum):
    return np.sum((data - kernel @ spectrum) ** 2)


def choose_lambda(data):
    floor = misfit(data, nonneg_fit(kernel, data))
    low, high = -9.0, 2.0
    for _ in range(20):
        middle = (low + high) / 2
        if misfit(data, invert(data, 10**middle)) > floor + 1:
            high = middle
        else:
            low = middle
    return 10**low, floor


def peak_positions(spectrum):
    """Mean u of each run of cells above 20% of the maximum, largest first."""
    high = (spectrum > 0.2 * spectrum.max()).astype(int)
    runs = np.flatnonzero(np.diff(np.r_[0, high, 0])).reshape(-1, 2)
    found = [(spectrum[i:j].sum(), spectrum[i:j] @ cells[i:j]
              / spectrum[i:j].sum()) for i, j in runs]
    return [u for _, u in sorted(found, reverse=True)]


cases = []
for factor in (0.5, 2.0):
    delta = factor * delta2
    clean = C_INF - AMP * wave([-delta / 2, delta / 2]).mean(axis=1)
    capacitance = clean + rng.normal(0, SIGMA, N)
    data = basis.T @ (-capacitance / SIGMA)
    lam, floor = choose_lambda(data)
    spectrum = invert(data, lam)
    rise = misfit(data, spectrum) - floor
    assert abs(rise - 1) < 0.05
    # Optimality conditions evaluated with the full time samples.
    full = wave(cells)
    full -= full.mean(axis=0)
    y_full = -(capacitance - capacitance.mean()) / SIGMA
    grad = full.T @ (y_full - full @ spectrum) - lam * spectrum
    scale = np.abs(full.T @ y_full).max()
    assert grad.max() < 1e-7 * scale
    assert np.abs(grad[spectrum > 0]).max() < 1e-7 * scale
    excess = nearest_one_peak(data, delta)[0] ** 2 - floor
    # Frequency of split spectra for two lines and for their nearest rival,
    # both at the lambda chosen above for the two-line transient; a lambda
    # chosen anew for each rival transient would give another frequency.
    distance, rival = nearest_one_peak(pair(delta), delta)
    splits = np.zeros(2)
    trials = 30
    for _ in range(trials):
        noise = rng.normal(size=rank)
        for k, signal in enumerate((pair(delta), rival)):
            found = peak_positions(invert(SNR * signal + noise, lam))
            splits[k] += len(found) >= 2
    splits /= trials
    bound = 2 * stats.norm.cdf(SNR * distance / 2) - 1
    assert abs(splits[0] - splits[1]) <= bound + 0.2   # 30-trial scatter
    cases.append(dict(factor=factor, delta=delta, lam=lam, excess=excess,
                      peaks=peak_positions(spectrum), splits=splits,
                      distance=SNR * distance, bound=bound, c=capacitance))
assert cases[0]["excess"] < 10 < cases[1]["excess"]
assert cases[1]["splits"][0] >= 0.9 and len(cases[1]["peaks"]) >= 2


# Discrete two-rate fit, started from the peaks of the resolved spectrum.
def two_rates(t, c_inf, a1, u1, a2, u2):
    return (c_inf - a1 * np.exp(-E0 * np.exp(u1) * t)
            - a2 * np.exp(-E0 * np.exp(u2) * t))


start = sorted(cases[1]["peaks"][:2])
fit, cov = optimize.curve_fit(
    two_rates, times, cases[1]["c"],
    p0=[cases[1]["c"][-100:].mean(), AMP / 2, start[0], AMP / 2, start[1]],
    sigma=np.full(N, SIGMA), absolute_sigma=True)
err = np.sqrt(np.diag(cov))
truth = np.array([C_INF, AMP / 2, -cases[1]["delta"] / 2,
                  AMP / 2, cases[1]["delta"] / 2])
assert np.all(np.abs(fit - truth) < 4 * err)

kt = constants.k * TEMPERATURE / constants.e * 1000
print(f"amplitude {AMP} pF, noise {SIGMA} pF, ratio {SNR:.0f}")
print(f"centre rate {E0} 1/s, samples {N}, spacing {DT} s, X {X:.1f}")
print(f"baseline C_inf {C_INF} pF; alpha {ALPHA}, beta {BETA}")
print(f"required distance d {D_NEED:.4f} sigma")
print(f"norm of g2 remainder: sampled {norm2:.4f}, closed {closed2:.4f}")
print(f"norm of g4 remainder: sampled {norm4:.4f}, closed {closed4:.4f}")
print(f"single-rate distance / law at delta 0.10: {ratio_single:.4f}")
for s, r in ratio_peak.items():
    print(f"one-peak distance / law at delta {s:.2f}: {r:.4f}")
print(f"width of nearest band / delta (mode at centre): {band_width:.4f}")
print(f"delta1: law {simple1:.4f}, numerical {delta1:.4f}")
print(f"delta2: law {simple2:.4f}, numerical {delta2:.4f}")
print(f"one-peak distance at delta2: {d_coarse:.3f}, finer grid {d_fine:.3f}")
for s, (a, b) in zip(snr_list, limits):
    print(f"A/sigma {s:.0f}: delta1 {a:.4f}, delta2 {b:.4f}, "
          f"rate ratios {np.exp(a):.3f}, {np.exp(b):.3f}")
print(f"log slopes, A/sigma 1000 to 10000: {slope1:.3f}, {slope2:.3f}")
print(f"single-rate test at delta1: false alarm {false_alarm:.3f}, "
      f"power {power:.3f}")
print(f"kT at {TEMPERATURE:.0f} K: {kt:.3f} meV; energy differences "
      f"{kt * delta1:.2f}, {kt * delta2:.2f} meV")
for c in cases:
    rates = E0 * np.exp(np.array([-c["delta"], c["delta"]]) / 2)
    print(f"case {c['factor']} delta2: delta {c['delta']:.4f}, "
          f"true rates {rates[0]:.2f}, {rates[1]:.2f} 1/s")
    print(f"  lambda {c['lam']:.3e} (amplitudes in sigma), peak rates "
          + ", ".join(f"{E0 * np.exp(u):.2f}" for u in c["peaks"]) + " 1/s")
    print(f"  one-peak minus free misfit {c['excess']:.2f}; "
          f"noise-free distance {c['distance']:.3f} sigma")
    print(f"  split fraction at this lambda: two lines {c['splits'][0]:.2f}, "
          f"one-peak rival {c['splits'][1]:.2f}; "
          f"largest true difference {c['bound']:.3f}")
for k, name in ((1, "slow"), (3, "fast")):
    rate = E0 * np.exp(fit[k + 1])
    print(f"two-rate fit, {name}: rate {rate:.2f} +- {rate * err[k + 1]:.2f}"
          f" 1/s, amplitude {fit[k]:.5f} +- {err[k]:.5f} pF")
print("PASS")
```

Running it gives:

```
amplitude 0.1 pF, noise 0.0001 pF, ratio 1000
centre rate 100.0 1/s, samples 2000, spacing 0.0001 s, X 20.0
baseline C_inf 50.0 pF; alpha 0.05, beta 0.05
required distance d 3.2897 sigma
norm of g2 remainder: sampled 3.3070, closed 3.3072
norm of g4 remainder: sampled 9.6821, closed 9.6825
single-rate distance / law at delta 0.10: 0.9989
one-peak distance / law at delta 0.25: 0.9419
one-peak distance / law at delta 0.50: 0.8689
width of nearest band / delta (mode at centre): 1.7366
delta1: law 0.0892, numerical 0.0892
delta2: law 0.6355, numerical 0.6681
one-peak distance at delta2: 3.290, finer grid 3.286
A/sigma 100: delta1 0.2833, delta2 1.2628, rate ratios 1.328, 3.535
A/sigma 1000: delta1 0.0892, delta2 0.6681, rate ratios 1.093, 1.951
A/sigma 10000: delta1 0.0282, delta2 0.3659, rate ratios 1.029, 1.442
log slopes, A/sigma 1000 to 10000: -0.500, -0.261
single-rate test at delta1: false alarm 0.055, power 0.955
kT at 200 K: 17.235 meV; energy differences 1.54, 11.51 meV
case 0.5 delta2: delta 0.3341, true rates 84.62, 118.18 1/s
  lambda 3.991e-04 (amplitudes in sigma), peak rates 99.77 1/s
  one-peak minus free misfit 0.91; noise-free distance 0.231 sigma
  split fraction at this lambda: two lines 0.00, one-peak rival 0.00; largest true difference 0.092
case 2.0 delta2: delta 1.3363, true rates 51.27, 195.06 1/s
  lambda 2.838e-05 (amplitudes in sigma), peak rates 51.46, 195.26 1/s
  one-peak minus free misfit 1610.44; noise-free distance 39.802 sigma
  split fraction at this lambda: two lines 1.00, one-peak rival 0.93; largest true difference 1.000
two-rate fit, slow: rate 51.39 +- 0.07 1/s, amplitude 0.05014 +- 0.00011 pF
two-rate fit, fast: rate 195.12 +- 0.48 1/s, amplitude 0.04983 +- 0.00010 pF
PASS
```
